A minimum hole mobility from the conductivity of magnesium-doped CuCrO₂

A calculation of hole transport in magnesium-doped CuCrO₂ begins with a choice. One can treat the holes as band carriers that are scattered now and then, or as small polarons that hop from site to site. Suppose a hopping model returns a mobility of 0.05 cm²/Vs. Is that acceptable for a film with a conductivity of 220 S/cm and magnesium on five percent of its chromium sites? The composition limits how many holes there can be, and so how slow they can be.

**The estimate on the back of an envelope**

One formula unit of CuCrO₂ fills roughly 0.044 nm³, so there are about 2.3 × 10²² chromium sites per cm³. Five percent of them is about 1.1 × 10²¹ cm⁻³. If each magnesium gives at most one hole, the mobile charge is at most

1.1 × 10²¹ cm⁻³ × 1.6 × 10⁻¹⁹ C ≈ 180 C/cm³.

Conductivity is charge density times mobility, hence

μ ≳ (220 S/cm)/(180 C/cm³) ≈ 1.2 cm²/Vs.

The units agree because 1 S = 1 A/V and 1 C = 1 A s. A mobility of 0.05 cm²/Vs would need about 24 times as many holes as magnesium atoms, or 1.2 holes per formula unit. Magnesium cannot supply them.

The result is a lower bound, and it rests on the count of holes. That count needs a closer look.

**Counting the sites and the holes**

The delafossite structure has a hexagonal cell with edge a, height c and three formula units. Its base is a rhombus with a 120° angle and area (√3/2)a². The density of chromium sites is therefore

N = 3/[(√3/2)a²c] = 2√3/(a²c).

With the rough lattice lengths a = 0.298 nm and c = 1.71 nm, the cell volume is 0.1315 nm³ and N = 2.281 × 10²² cm⁻³. Counting the chromium atoms inside a sphere of radius 12 nm gives 2.282 × 10²² cm⁻³, which tests the factor of three and the cell geometry.

Let x = 0.05 be the fraction of chromium sites occupied by magnesium. Let v_Cu and v_O be the numbers of copper and oxygen vacancies per formula unit. With the formal charges Cu⁺, Cr³⁺, Mg²⁺ and O²⁻, the positive ionic charge per formula unit, in units of the elementary charge e, is

(1 − v_Cu) + 3(1 − x) + 2x = 4 − v_Cu − x.

The negative ionic charge has magnitude 2(2 − v_O) = 4 − 2v_O. The crystal is neutral, so the difference must be made up by h net holes:

h = (4 − 2v_O) − (4 − v_Cu − x) = x + v_Cu − 2v_O.

Each magnesium adds one hole, each copper vacancy adds one, and each oxygen vacancy removes two. If magnesium is the only acceptor, v_Cu = 0 and h ≤ x.

This count gives holes minus electrons, and it does not say whether a hole is free or bound to its magnesium. Both points follow from the neutrality condition. Let p and n be the densities of free holes and electrons, N_A⁻ the density of ionized acceptors and N_D⁺ that of ionized donors. Then

p + N_D⁺ = N_A⁻ + n, so p = N_A⁻ − N_D⁺ + n.

Since N_A⁻ ≤ xN and N_D⁺ ≥ 0, it follows that p ≤ xN + n. The thermally excited electrons n can be dropped if the gap is wide. In a parabolic-band model at 300 K with a gap of 3 eV, a hole mass of 3 electron masses and an electron mass of 1, the ratio n/p is far below 10⁻⁵⁰. The condition is a real one: in the same model with a gap of 0.3 eV and only 10¹⁶ acceptors per cm³, there are 17.8 holes per acceptor, and the inequality p ≤ N_A fails.

For the oxide we then have

p ≤ p_max = xN = 0.05 × 2.281 × 10²² cm⁻³ = 1.141 × 10²¹ cm⁻³.

**From hole density to mobility**

Holes in different states may drift at different speeds. If group i has density p_i and mobility μ_i, the conductivity is σ = e Σ p_i μ_i. The mean drift mobility is defined by

μ = Σ p_i μ_i / Σ p_i, so that σ = e p μ.

Nothing has been assumed about bands, polarons or degeneracy. Because σ is given and p ≤ p_max,

μ = σ/(ep) ≥ σ/(e p_max) = σa²c/(2√3 e x).

The numbers are

μ_min = 220/(1.6022 × 10⁻¹⁹ × 1.141 × 10²¹) cm²/Vs = 1.20 cm²/Vs,

or 1.20 × 10⁻⁴ m²/Vs. If only a fraction f of the free holes takes part in conduction, those holes have the larger mobility μ/f. A Hall mobility weights the carriers differently, and this argument does not bound it.

The actual mobility may lie well above the floor. If donors compensate half of the magnesium, p is halved and μ becomes 2.41 cm²/Vs. Binding of holes acts in the same direction. For isolated acceptor levels 0.1 eV above the valence band edge, with a degeneracy factor of 4, the model above gives only 0.023 free holes per magnesium, and μ would be about 50 cm²/Vs. That figure should not be taken as a prediction: at this density each magnesium atom has a volume of only about 1 nm³, the nearest other one is on average about 0.55 nm away if they are placed at random, and treating their levels as isolated is doubtful. It does show how far a floor can lie from a value.

**What can lower the floor**

The dangerous errors are those that hide extra holes. With copper vacancies present, the floor becomes

μ_min(v_Cu) = σ/[eN(x + v_Cu)].

Setting this equal to 1 cm²/Vs gives x + v_Cu = 1.204x, or v_Cu = 0.0102. One missing copper atom in a hundred is thus enough to bring the floor down to 1.00 cm²/Vs, and five in a hundred bring it to 0.60 cm²/Vs. Excess oxygen in the form of O²⁻ ions would supply up to two holes per ion, so one such ion per hundred formula units would give 1.204 × 5/7 ≈ 0.86 cm²/Vs.

The measured inputs matter too. In each case below, the other inputs are held fixed.

- A magnesium fraction of 0.04 gives 1.51 cm²/Vs, and 0.06 gives 1.00 cm²/Vs.
- Conductivity is found from a measured sheet conductance divided by the film thickness. If the true thickness is 1.1 times the value used, the floor is 1.09 cm²/Vs; if it is 0.9 times, 1.34 cm²/Vs.
- If voids fill ten percent of the film, there are fewer holes per unit of film volume, and the floor rises to 1.34 cm²/Vs.
- Lattice lengths larger by one percent raise the floor by the factor 1.01³, to 1.24 cm²/Vs.

Errors can add up. A magnesium fraction of 0.06, one percent of copper vacancies and a thickness 1.1 times the assumed one would together give 1.204 × (5/7)/1.1 ≈ 0.78 cm²/Vs. "Near 1 cm²/Vs" is therefore a fair statement of the result, while its third digit has no physical weight.

**A second case: randomly oriented grains**

Delafossites are layered, and conduction along c can be much weaker than within the layers. Let σ_∥ be the in-plane conductivity of a grain and rσ_∥ its conductivity along c, with r < 1. What does the measured conductivity of a polycrystal say about the mobility within the layers?

Let a voltage V act between two electrodes a distance L apart along the direction X, with no current through the other faces, and let E₀ = V/L. Let E be the true electric field in the film and j = σ̂E the current density, where σ̂ is the local conductivity tensor, taken as symmetric. Compare E with a trial field E + δ, where δ = −∇φ and φ vanishes on the electrodes. The average dissipation of the trial field is

⟨(E + δ)·σ̂(E + δ)⟩ = ⟨E·σ̂E⟩ + 2⟨δ·j⟩ + ⟨δ·σ̂δ⟩.

The middle term is zero: since ∇·j = 0, the integral of ∇φ·j turns into a surface integral of φj, which vanishes because φ is zero on the electrodes and no current crosses the other faces. The last term is not negative. The true field thus has the smallest dissipation, which is σE₀² for a film of overall conductivity σ. A uniform field of size E₀ along X gives the same voltage between the electrodes, so it is an allowed trial field, and

σ ≤ ⟨σ_XX⟩.

If n_X is the component of a grain's c axis along X, then σ_XX = σ_∥(1 − n_X²) + rσ_∥n_X². For random orientations ⟨n_X²⟩ = 1/3, and

σ ≤ σ_∥(2 + r)/3.

Since σ_∥ = e p μ_∥ and p ≤ p_max, the in-plane mobility obeys

μ_∥ ≥ 3μ_min/(2 + r).

For r = 1 this returns the earlier floor, and for r → 0 it is 1.5 times higher. With an assumed r = 0.03 it is 1.78 cm²/Vs. The uniform field ignores the detours that current must make around badly oriented grains. A finite-volume model of 216 cubic grains, with equal numbers having their poor axis along each of three perpendicular directions, gives σ/σ_∥ = 0.42 on a grid with three cells along each grain edge, below the bound of 0.68. So coarse a grid underestimates the current, and finer grids raise the ratio for the same arrangement towards 0.5: with sixteen cells along each grain edge, lower and upper estimates enclose it between 0.48 and 0.51. At the maximum hole density the in-plane mobility is then about 2.4 cm²/Vs, against 2.9 on the coarse grid. These values are rough, and other arrangements of the grains give somewhat different ones. In a film whose c axes all stand perpendicular to the substrate, n_X = 0 for a current in the plane, and the floor stays at 1.20 cm²/Vs.

**Comparison with band transport**

Is a mobility of this size compatible with holes that fly freely between collisions? For a parabolic band with a constant scattering time τ, the Boltzmann equation in D dimensions gives

σ = 2e²τ/(2π)^D ∫ v_x² (−∂f/∂ε) dᴰk,

where ε = ħ²k²/2m is the hole energy, v_x = ħk_x/m the velocity, f the occupation and the factor 2 counts spin. Because ∂f/∂k_x = ħv_x ∂f/∂ε, the integrand equals −(v_x/ħ)∂f/∂k_x. Integration by parts moves the derivative to v_x, and ∂v_x/∂k_x = ħ/m, so

σ = (e²τ/m) × 2/(2π)^D ∫ f dᴰk = e²pτ/m.

Thus μ = eτ/m, whether or not the holes are degenerate.

For degenerate holes the mean free path is ℓ = v_Fτ, with mv_F = ħk_F. Then τ/m = ℓ/(ħk_F). In three dimensions, p = k_F³/(3π²), which gives

σ = e²k_F²ℓ/(3π²ħ), or ℓ = 3π²ħσ/(e²k_F²).

The mass has dropped out. At p_max, k_F = 3.23 nm⁻¹ and ℓ = 0.256 nm, shorter than the lattice length a, and k_Fℓ = 0.83. A wave whose mean free path is shorter than 1/k_F has no well-defined wave vector between collisions, so free flight is a poor description. For the model mass of 3 electron masses the Fermi energy is 0.133 eV, against a thermal energy of 0.026 eV. With a constant ℓ, the Boltzmann integral at 300 K lies about 3 percent below the degenerate formula at equal hole density, too little to change this reading.

The value 0.83 belongs to the maximum hole density. At fixed σ, the product k_Fℓ varies as 1/k_F, hence as p^(−1/3), and half compensation would raise it to about 1.04 by the degenerate formula, or about 1.1 with the thermal correction, which is 7 to 8 percent at that density. For an isotropic band in three dimensions, the holes are at the border of the band picture, not clearly outside it. In a layered crystal the mass along c is larger than the mass within the layers. At the same p and in-plane conductivity, this makes the in-plane k_F and k_Fℓ smaller, so the isotropic value is a favourable one for band transport when the measured σ is the in-plane conductivity. For random grains σ_∥ exceeds σ, which works in the opposite direction and can outweigh a modest mass ratio.

If instead each layer conducts separately, the layer spacing is d = c/3 = 0.570 nm and the sheet density is pd = k_F²/(2π). The conductance of one layer is

σd = e²(pd)τ/m = e²[k_F²/(2π)] ℓ/(ħk_F) = e²k_Fℓ/(2πħ),

so that

k_Fℓ = 2πħσd/e² = 0.32.

In this degenerate formula p has dropped out, but at 300 K the hole density still matters. Averaging kℓ over the holes near the Fermi level, with weight −∂f/∂ε, divides the value by the occupation at the band edge, 1 − exp(−E_F/k_BT), where E_F = πħ²pd/m. With the model mass, E_F at p_max is about twice the thermal energy, and the average is 0.37. For random grains σ must be replaced by the larger σ_∥, and a ratio σ/σ_∥ near 0.5 raises this to roughly 0.7 to 0.8, still below one at p_max, though about one at half of p_max. With fewer holes at the same conductivity the product grows: without the grain correction it is about 0.5 at half of p_max and 1.8 at a tenth of it.

**Comparison with hopping**

Now let a hole hop on the triangular copper lattice of one layer, at rate Γ to each of its six neighbours. Assume that holes are dilute enough not to block one another. A field F along X changes the rate for a hop with displacement d_j to Γ exp(eF d_jX/2k_BT), where d_jX is its component along X. This form satisfies detailed balance between forward and backward hops. For a weak field, the drift velocity is

v = Σ_j Γ(1 + eF d_jX/2k_BT) d_jX.

The first sum vanishes by symmetry. In the second, the six neighbours at distance a give Σ_j d_jX² = 6 × a²/2 = 3a². Hence

μ = v/F = 3eΓa²/(2k_BT), or Γ = 2k_BTμ/(3ea²).

The floor of 1.20 cm²/Vs requires Γ = 2.3 × 10¹³ s⁻¹ at 300 K. This is 1.2 times an optical phonon frequency of roughly 20 THz. Take a model in which a hop to each neighbour is attempted once per vibration and succeeds with probability exp(−E_a/k_BT). Then Γ cannot exceed that frequency, so no room is left for an activation energy E_a. If the six neighbours share one attempt per vibration, the limit on Γ is six times lower still. Even with five percent of copper vacancies, when the floor is half as high, the rate is 0.58 of the phonon frequency and E_a is at most k_BT ln(1/0.58) ≈ 0.014 eV. These limits hold for hops to nearest neighbours. If the six second neighbours at distance √3a were reached at the same rate, the sum over d_jX² would be four times larger, and even without copper vacancies E_a could be about 0.03 eV.

At the floor, neither simple picture is comfortable. Holes with that mobility move too slowly for clear free flight and too fast for nearest-neighbour hopping over an appreciable barrier. If the true mobility lies well above the floor, hopping fits still less, while band transport may become acceptable. A calculation that starts from one of the two should test whether its own assumptions survive at this mobility.

**The model beside real films**

The floor is proportional to the conductivity, so it excludes little when a film conducts poorly. At 10 S/cm and the same composition, the floor would be only 0.055 cm²/Vs. The hopping result of 0.05 cm²/Vs from the opening would then be close to acceptable, and a few copper vacancies would remove the conflict. A low floor does not show that the mobility is low, since compensation or trapping may have removed holes.

The assumption most exposed in a real film is that magnesium is the only acceptor. Copper deficiency and excess oxygen depend on how the film was grown, and the figures above show that one percent of either matters. Magnesium that has gone into a second phase works the other way, as it supplies fewer holes to the oxide. A measurement of the copper and oxygen content would therefore do more to secure the bound than a more precise lattice constant. The numerical output lists the inputs and the main results.

Calculated quantities

```
Conductivity: 220 S/cm
Mg fraction on Cr sites: 0.05
Lattice length a: 0.298 nm
Lattice length c: 1.71 nm
Cell volume: 0.1315 nm^3
Cr-site density, formula: 2.281e+22 cm^-3
Cr-site density, atom count: 2.282e+22 cm^-3
Maximum hole density: 1.141e+21 cm^-3
Elementary charge: 1.6022e-19 C
MINIMUM MOBILITY: 1.204 cm2/Vs
Minimum mobility in SI: 1.204e-04 m2/Vs
Cu-vacancy fraction that lowers floor to 1 cm2/Vs: 0.0102
Floor with Cu-vacancy fraction 0.01: 1.003 cm2/Vs
Floor with Cu-vacancy fraction 0.05: 0.602 cm2/Vs
Mobility at half compensation: 2.408 cm2/Vs
Floor with 10 percent voids: 1.338 cm2/Vs
Floor if Mg fraction is 0.04: 1.505 cm2/Vs
Floor if Mg fraction is 0.06: 1.003 cm2/Vs
Floor if true thickness is 0.9 times the value used: 1.338 cm2/Vs
Floor if true thickness is 1.1 times the value used: 1.094 cm2/Vs
Floor if both lattice lengths are 1 percent larger: 1.240 cm2/Vs
Temperature: 300 K
Model hole mass: 3.0 electron masses
Model electron mass: 1.0 electron masses
Model band gap: 3.0 eV
Model acceptor depth: 0.1 eV
Hole/Mg ratio, isolated acceptor model: 0.023
Thermal electron/hole ratio, wide gap: 6.2e-55
Narrow-gap counterexample: gap: 0.3 eV
Narrow-gap counterexample: acceptors: 1.0e+16 cm^-3
Narrow-gap counterexample: hole/acceptor ratio: 17.8
Assumed c-axis/in-plane conductivity ratio: 0.03
Polycrystal/in-plane conductivity, upper bound: 0.677
Polycrystal/in-plane conductivity, grain model: 0.422
In-plane mobility floor, random grains: 1.779 cm2/Vs
In-plane mobility in grain model at maximum hole density: 2.853 cm2/Vs
3D Fermi wave number: 3.232 nm^-1
3D Fermi energy: 0.133 eV
Thermal energy: 0.0259 eV
3D mean free path: 0.256 nm
3D kF times path: 0.828
3D path formula: thermal error: -3.0 percent
Layer spacing: 0.570 nm
2D Fermi wave number: 2.021 nm^-1
2D mean free path: 0.160 nm
2D kF times path: 0.324
Required hop rate to one neighbour: 2.34e+13 s^-1
Rough optical phonon frequency: 20 THz
Hop rate/phonon frequency: 1.17
```
